\section*{Testing PAW partial-wave completeness with a localized radial perturbation}

\section{A perturbation that is flat inside the sphere}

Take one electron in an $s$ channel, with radial function $u(r)=rR(r)$ and
\[
h=T+v(r),\qquad T=-\tfrac12\frac{d^2}{dr^2},
\]
in Hartree atomic units. Add $\lambda w(r)$, where $w=1$ for $r<r_c$ and $w=0$ outside. A bound level moves as
\[
E(\lambda)=\varepsilon+\lambda E_1+\lambda^2E_2+\dots
\]
With $\lambda$ in hartree, $E_1$ is dimensionless and $E_2$ has the unit hartree$^{-1}$.

Inside the sphere the perturbation only shifts the energy. Let $L(E)=u'(r_c)/u(r_c)$ for the regular inner solution, and $L_o(E)$ the same ratio for the decaying outer solution, assuming $u(r_c)\neq0$. The level satisfies
\begin{equation}
L(E(\lambda)-\lambda)=L_o(E(\lambda)).\label{match}
\end{equation}
Two derivatives at $\lambda=0$ give
\begin{align}
L'(E_1-1)&=L_o'E_1,\\
L''(E_1-1)^2+2L'E_2&=L_o''E_1^2+2L_o'E_2.
\end{align}
To find $L'$, differentiate $(h-E)u=0$ with respect to $E$, which gives $(h-E)\dot u=u$. Multiply this by $u$, subtract $\dot u(h-E)u=0$, and integrate over the sphere:
\begin{equation}
-\tfrac12(u\dot u'-\dot uu')_{r_c}=\int_0^{r_c}u^2dr,
\quad
L'=-\frac{2}{u(r_c)^2}\int_0^{r_c}u^2dr,\label{norm}
\end{equation}
because $u\dot u'-\dot uu'=u^2L'$. The outer integral has its boundary at the lower end, so $L_o'$ has the opposite sign. For a normalized state, $L'-L_o'=-2/u(r_c)^2$, and therefore
\begin{equation}
E_1=\int_0^{r_c}u^2dr,\quad
E_2=\frac{u(r_c)^2}{4}\left[L''(1-E_1)^2-L_o''E_1^2\right].\label{flat}
\end{equation}

A replacement for the inner atom that has the correct $L$ and $L'$ at $\varepsilon$ gives the correct $E_1$. It can still have the wrong $L''$, and then $E_2$ is wrong. A small first-order error at this level is thus no evidence that the replacement responds correctly.

\section{Why the direct comparison fails in PAW}

The direct test applies $w$ to the all-electron and PAW atoms and compares the slopes of the valence level. To see what it measures, construct the PAW atom with a fixed potential: there is no self-consistency, change of exchange and correlation, or relativity.

Write $(f,g)=\int_0^{r_c}fg\,dr$. Partial waves obey $h\phi_i=\varepsilon_i\phi_i$ in the sphere. Smooth waves $\tilde\phi_i$ match their value, slope and curvature at $r_c$, and a smooth potential $\tilde v$ joins $v$ there. Define
\begin{equation}
\begin{aligned}
\chi_i&=(\varepsilon_i-T-\tilde v)\tilde\phi_i,& B_{ij}&=(\tilde\phi_i,\chi_j),\\
\tilde p_i&=\sum_j\chi_j(B^{-1})_{ji},& q_{ij}&=(\phi_i,\phi_j)-(\tilde\phi_i,\tilde\phi_j).
\end{aligned}
\end{equation}
The matrix $B$ must be invertible. Then $(\tilde p_i,\tilde\phi_k)=\delta_{ik}$ and $\chi_k=\sum_i\tilde p_iB_{ik}$. The one-centre energies are
\begin{equation}
D_{ij}=\int_0^{r_c}\left[\tfrac12\phi_i'\phi_j'+v\phi_i\phi_j
-\tfrac12\tilde\phi_i'\tilde\phi_j'-\tilde v\tilde\phi_i\tilde\phi_j\right]dr,
\end{equation}
which is symmetric. Integration by parts produces the boundary terms $\frac12\phi_i\phi_j'$ and $-\frac12\tilde\phi_i\tilde\phi_j'$; they cancel by matching. What remains is
\begin{equation}
D_{ij}=\varepsilon_j(\phi_i,\phi_j)-(\tilde\phi_i,\varepsilon_j\tilde\phi_j-\chi_j)
=\varepsilon_jq_{ij}+B_{ij}.\label{D}
\end{equation}
With
\begin{equation}
\tilde H=T+\tilde v+\sum_{ij}|\tilde p_i\rangle D_{ij}\langle\tilde p_j|,\quad
\tilde S=1+\sum_{ij}|\tilde p_i\rangle q_{ij}\langle\tilde p_j|,
\end{equation}
each reference wave satisfies the PAW equation in the sphere:
\begin{equation}
(\tilde H-\varepsilon_k\tilde S)\tilde\phi_k=-\chi_k+\sum_i\tilde p_iB_{ik}=0.
\end{equation}

Let $\phi_1$ be the normalized valence state $\psi$ restricted to the sphere. Its pseudo state $\tilde\psi$ equals $\tilde\phi_1$ inside and $\psi$ outside. The perturbation becomes
\begin{equation}
\tilde W=w+\sum_{ij}|\tilde p_i\rangle w_{ij}\langle\tilde p_j|,\quad
w_{ij}=(\phi_i,w\phi_j)-(\tilde\phi_i,w\tilde\phi_j).
\end{equation}
Since $\langle\tilde p_i|\tilde\psi\rangle=\delta_{i1}$,
\begin{equation}
\langle\tilde\psi|\tilde W|\tilde\psi\rangle
=\int_{r_c}^{\infty}w\psi^2dr+(\tilde\phi_1,w\tilde\phi_1)+w_{11}
=\langle\psi|w|\psi\rangle.\label{first}
\end{equation}
The pseudo term cancels whatever the other waves are. First order at a reference state therefore checks the construction of $\tilde W$, and says nothing about completeness. A state that is not a reference, such as the next $s$ level, lacks this protection, so its first-order shift does carry information.

\section{Second order, and the core term}

For $(H+\lambda W)\Psi=ES\Psi$ with $\langle\psi|S|\psi\rangle=1$, collect powers of $\lambda$:
\begin{align}
(H-\varepsilon S)\psi_1&=-(W-E_1S)\psi,\label{resp}\\
(H-\varepsilon S)\psi_2&=-(W-E_1S)\psi_1+E_2S\psi.
\end{align}
Projection of the second line on $\psi$ removes its left side and gives
\begin{equation}
E_2=\langle\psi|W-E_1S|\psi_1\rangle.\label{E2}
\end{equation}
Adding a multiple of $\psi$ to $\psi_1$ changes nothing, because $\langle\psi|W-E_1S|\psi\rangle=0$. If $S$ is positive, expansion of $\psi_1$ in the other eigenstates gives
\begin{equation}
E_2=\sum_{k\ne\psi}\frac{|\langle k|W|\psi\rangle|^2}{\varepsilon-\varepsilon_k}.\label{sum}
\end{equation}
Levels above the valence state contribute negative terms and levels below it positive ones. For the all-electron atom with one core state $c$, the positive term is
\begin{equation}
C=\frac{|\langle c|w|\psi\rangle|^2}{\varepsilon-\varepsilon_c}.
\end{equation}

A valence-only PAW set is not built to contain this core level. Comparing its $E_2$ with the full value alone confuses a missing core with missing valence response, so $E_2-C$ is needed as a second reference. It is a diagnostic, not a proven limit of the PAW value as waves are added.

Whether $C$ matters physically depends on the quantity wanted. In a sum of independent-particle energies with occupations $f_v$ and $f_c$ per spin orbital, the core level receives the opposite term, and the pair contributes $(f_v-f_c)C$. It cancels at equal occupation, but not in a single eigenvalue.

If the core wave is added as a reference, the argument of Eq.~\eqref{first} applied to two different reference states gives $\langle\tilde c|\tilde W|\tilde\psi\rangle=\langle c|w|\psi\rangle$. The core energy is reproduced too, so $C$ is restored.

\section{A control that removes the error}

A disagreement in $E_2$ could also come from a faulty implementation. The control is to add the missing response itself. Let $\phi_R$ be the all-electron $\psi_1$ inside the sphere:
\begin{equation}
(h-\varepsilon)\phi_R=-(w-E_1)\phi_1.
\end{equation}
Match a smooth $\tilde\phi_R$ to it, and define its residual with the perturbation included:
\begin{equation}
\chi_R=-(T+\tilde v-\varepsilon)\tilde\phi_R-(w-E_1)\tilde\phi_1.\label{chiR}
\end{equation}
The steps that led to Eq.~\eqref{D} now give
\begin{align}
D_{iR}-\varepsilon q_{iR}
&=-(\phi_i,(w-E_1)\phi_1)\nonumber\\
&\quad+(\tilde\phi_i,\chi_R+(w-E_1)\tilde\phi_1)\nonumber\\
&=B_{iR}-w_{i1}+E_1q_{i1}.
\end{align}
Insert this in the PAW operator and use $\sum_i\tilde p_iB_{iR}=\chi_R$:
\begin{align}
(\tilde H-\varepsilon\tilde S)\tilde\phi_R
&=-\chi_R-(w-E_1)\tilde\phi_1+\chi_R\nonumber\\
&\quad-\sum_i\tilde p_i(w_{i1}-E_1q_{i1})\nonumber\\
&=-(\tilde W-E_1\tilde S)\tilde\phi_1.
\end{align}
This is Eq.~\eqref{resp} for the PAW atom. Its response is $\tilde\phi_R$ inside and $\psi_1$ outside. In Eq.~\eqref{E2} the pseudo integrals cancel as in Eq.~\eqref{first}, and the full all-electron $E_2$ results, core mixing included. The set $\{\phi_1,\phi_R\}$ is tailored to one $w$; it is a control, not a general dataset.

\section{What a second energy wave repairs}

The flat perturbation shows what an ordinary second wave does. With $w=1$ in the sphere, $w_{ij}=q_{ij}$, so $\tilde W$ acts there as $\tilde S$. The PAW equation inside then depends only on $E-\lambda$, and Eq.~\eqref{match} holds with the PAW function $L$. The derivation of Eq.~\eqref{norm} holds for the PAW equation with $\int u^2dr$ replaced by the sphere part of $\langle\tilde u|\tilde S|\tilde u\rangle$, since the symmetric projector terms cancel in the subtraction. At a reference energy this equals $(\phi_i,\phi_i)$. PAW therefore reproduces $L$ and $L'$ at each reference energy.

For waves at $\varepsilon$ and $\varepsilon+\Delta$, the difference has two double zeros. Away from poles,
\begin{equation}
L_{\rm PAW}(E)-L(E)=K(E)(E-\varepsilon)^2(E-\varepsilon-\Delta)^2.
\end{equation}
Its second derivative at $\varepsilon$ is $2K(\varepsilon)\Delta^2$, and Eq.~\eqref{flat} gives
\begin{equation}
\delta E_2=\tfrac12u(r_c)^2(1-E_1)^2K(\varepsilon)\Delta^2.\label{law}
\end{equation}
An outer tail of $w$ makes $L_o$ depend on $\lambda$ as well, but leaves the coefficient of $L''$ unchanged. If $K$ has a finite, nonzero limit as $\Delta\to0$, the error is quadratic in $\Delta$. This protection is for perturbations flat in the sphere; structure in $w$ there excites other shapes.

\section{A model atom}

Choose
\[
v(r)=-\frac{1+2e^{-1.5r}}r,\qquad r_c=2\ \text{bohr}.
\]
The core, valence and next $s$ levels (1s, 2s, 3s) lie at $-2.3696$, $-0.2230$ and $-0.0793$ hartree. Inside the sphere $\tilde v=a+br^2+cr^4$, matched to $v$ through the second derivative. Each $\tilde\phi_i$ is an odd polynomial of degree at most 15 that minimizes $(\chi_i,\chi_i)$ under the matching conditions. The equations are solved with spectral elements on Gauss--Lobatto nodes out to 44 bohr.

First take $w=1$ inside and $w=\exp[-(r-r_c)^2/4]$ outside, with $r$ in bohr. The two-wave errors in $E_2$ are $-2.018\times10^{-6}$ and $-5.334\times10^{-7}$ hartree$^{-1}$ for $\Delta=0.1$ and $0.05$ hartree. Their ratio is 3.78, near the limiting value 4 of Eq.~\eqref{law}.

Now take $w=\exp[-(r/s)^2]$. The all-electron results, with second-order quantities in $10^{-3}$ hartree$^{-1}$, are:

\begin{center}
\begin{tabular}{rrrrr}
$s$ (bohr)&$E_1$&$E_2$&$C$&$E_2-C$\\
0.25&0.0055&$-0.074$&0.381&$-0.455$\\
0.5&0.0124&0.322&2.202&$-1.880$\\
1&0.0294&$-5.319$&3.281&$-8.600$\\
2&0.1633&$-105.800$&1.171&$-106.972$\\
4&0.5092&$-275.254$&0.148&$-275.402$
\end{tabular}
\end{center}

At $s=0.5$ bohr the core term outweighs the rest and $E_2$ is positive. For large $s$, orthogonality gives $\langle c|w|\psi\rangle=\langle c|w-1|\psi\rangle\simeq-\langle c|r^2|\psi\rangle/s^2$, so $C$ eventually falls as $s^{-4}$. In the limit of constant $w$ everywhere, $E_1=1$ and $E_2=0$; $s=4$ bohr is still far from it.

The PAW sets have one to four waves, at 0, 1, 3 and 6 hartree above the valence level. A fifth set adds the core wave to all four. Their $E_2$, in $10^{-3}$ hartree$^{-1}$, is:

\begin{center}
\begin{tabular}{rrrrrr}
$s$&1&2&3&4&4+core\\
0.25&$-0.381$&$-0.339$&$-0.734$&0.007&$-0.039$\\
0.5&$-2.661$&$-1.754$&$-3.531$&1.091&0.348\\
1&$-14.469$&$-8.501$&$-10.478$&$-3.259$&$-5.317$\\
2&$-117.313$&$-107.043$&$-107.539$&$-104.897$&$-105.800$\\
4&$-280.002$&$-275.508$&$-275.543$&$-275.106$&$-275.254$
\end{tabular}
\end{center}

For $\lambda=0.1$ hartree and $s=1$ bohr, both atoms have $\lambda E_1=2.94\times10^{-3}$ hartree. The second-order terms are $-5.3\times10^{-5}$ hartree for the all-electron atom and $-1.45\times10^{-4}$ hartree for one-wave PAW. The difference, $9.2\times10^{-5}$ hartree or about 2.5 meV, is invisible to the first-order test. With $\{\phi_1,\phi_R\}$ the PAW value of $E_2$ is $-5.319\times10^{-3}$ hartree$^{-1}$, as in the all-electron atom.

Two waves lie close to $E_2-C$. Relative to that reference their error is 26\% at $s=0.25$ bohr, 6.7\% at 0.5, 1.2\% at 1, and below 0.1\% at 2 and 4. At the shortest range one wave happens to be closer, with an error of 16\%, so one range is not enough to rank two sets.

\section{More waves need not mean a better set}

The third wave makes the result worse: the largest deviation from $E_2-C$ rises from $0.13\times10^{-3}$ to $1.88\times10^{-3}$ hartree$^{-1}$. These data do not identify the cause.

The fourth wave brings a visible change. The overlap is positive, with lowest eigenvalue 0.26 in an orthonormal grid basis, but one PAW level now lies below the valence level. The first three sets have none. At $s=0.5$ bohr the four-wave $E_2$ is $+1.09\times10^{-3}$ hartree$^{-1}$. By Eq.~\eqref{sum} all higher levels contribute negatively, so the lower level must contribute at least this much. This level lies at $-1.40$ hartree, and its reconstructed, normalized wave has an overlap of 0.99 with the core state. It is a core level placed about 1 hartree too high. Since it is not a reference state, the construction fixes neither its energy nor its coupling.

Judged by the full $E_2$ alone, four waves would look better than two: the largest errors are $2.1\times10^{-3}$ and $3.2\times10^{-3}$ hartree$^{-1}$. But the four-wave value contains the contribution of a misplaced core level, so its closeness to the full $E_2$ does not measure the valence response. That response has to be separated first: without the low level's term in Eq.~\eqref{sum}, the four-wave value lies within $6\times10^{-5}$ hartree$^{-1}$ of $E_2-C$ at every tested range. The valence part is thus good, and the error comes mainly from the misplaced core level.

With the core wave added there is again one lower level, now the core at its correct energy. The largest error in the full $E_2$ drops to $3.5\times10^{-5}$ hartree$^{-1}$. It occurs at $s=0.25$ bohr, where it is 47\% of $E_2$, because $E_2$ is there a small difference of larger terms; it is 8\% of $|E_2-C|$. The lowest overlap eigenvalue is only 0.018, a warning that this set is close to losing a positive overlap.

The first-order shift of 3s gives a separate view. At $s=0.5$ bohr its error relative to the all-electron shift is 15.6\%, 2.0\%, 2.1\% and $-0.5\%$ for one to four waves, and 0.004\% with the core wave. The small four-wave error does not reveal the extra low level.

\section{The resulting procedure}

\begin{enumerate}
\item Compare $E_1$ at the reference state. A discrepancy beyond numerical error signals a fault in the construction.
\item Run the control $\{\phi_1,\phi_R\}$. It must return the full $E_2$.
\item For each candidate set, find the lowest overlap eigenvalue and count the levels below the valence state. Reject a nonpositive overlap or an unexplained or misplaced level.
\item Scan $s$ and compare $E_2$ with both $E_2$ and $E_2-C$ of the all-electron atom. Quote absolute errors where these references nearly cancel.
\item Compare $E_1$ for a state outside the reference set.
\end{enumerate}

Of the four valence-only sets here, two waves are the best choice for the tested ranges from 0.5 to 4 bohr if core mixing is to be left out. If the eigenvalue must include that mixing, add the core wave. The nearly singular overlap arises when it is combined with all four valence waves. With only the first two, the lowest overlap eigenvalue is 0.57, and the largest error in the full $E_2$ over the tested ranges is $3.5\times10^{-4}$ hartree$^{-1}$. The verdict covers this channel, potential, sphere, energy ladder and pseudization. Changing any of them calls for a new scan.
